# Conductance steps and length resonances in an abrupt hard-wall constriction

**Question**

I am computing the conductance of a two-dimensional hard-wall strip of width $W$ that narrows abruptly to a centred channel of width $w$ and length $L$, then widens abruptly to $W$ again. The argument I know for conductance steps assumes a slowly varying width, so that each transverse mode is either transmitted or turned back. Here the corners mix all the modes.

I tried mode matching, but I am unsure where each continuity condition applies, and my matrices overflow because closed channel modes grow exponentially. Do the steps survive? If the ends reflect, should I see interference from the length of the channel?

**Answer**

The steps can survive abrupt ends if the channel is long enough to suppress tunnelling: below I derive that $T$ then cannot exceed the number of open channel modes, and show numerically for one geometry that it comes close to that number on the upper part of each plateau. Each step is followed by oscillations caused by reflection between the two ends.

I assume non-interacting, spin-degenerate electrons, linear response at zero temperature, no disorder and no magnetic field. In Rydberg units ($\hbar=2m=1$) the Hamiltonian is $-\nabla^2$, and $G=(2e^2/h)\,T(E)$, where $T$ is the transmission per spin summed over modes.

### Matching at the ends

Let the channel occupy $0<x<L$. Its transverse modes $\phi_n$ and the lead modes $\chi_m$ are normalized sines, with longitudinal wave numbers

$$q_n=\sqrt{E-\varepsilon_n},\quad \varepsilon_n=(n\pi/w)^2,\qquad k_m=\sqrt{E-(m\pi/W)^2}.$$

Roots are chosen with non-negative imaginary part. Let $d(x)$ and $c(x)$ be the vectors of channel and lead coefficients of $\psi$, and let $O_{nm}=\int\phi_n\chi_m\,dy$ over the opening.

The two continuity conditions hold on different sets:

- $\psi$ is continuous across the whole wide section, since it vanishes on the end wall. Projection on $\chi_m$ gives $c=O^Td$.
- $\partial_x\psi$ is continuous across the opening but is not prescribed on the wall. Projection on $\phi_n$ gives $d'=Oc'$.

In the left lead, incoming amplitudes $a$ and reflected amplitudes $b$ give $c(0)=a+b$ and $c'(0)=iK(a-b)=iK[2a-c(0)]$, with $K=\mathrm{diag}(k_m)$. In the right lead all waves leave, so $c'(L)=iKc(L)$. With $Y=OKO^T$,

$$d'(0)=2iOKa-iYd(0),\qquad d'(L)=iYd(L).$$

### Removing the growing exponentials

In each channel mode write $d(x)=A\cos q(x-L/2)+B\sin q(x-L/2)$, and define $d_\pm=d(0)\pm d(L)$. Then

$$d_+=2A\cos\tfrac{qL}{2},\qquad d'(0)-d'(L)=2Aq\sin\tfrac{qL}{2}=q\tan\tfrac{qL}{2}\,d_+,$$
$$d_-=-2B\sin\tfrac{qL}{2},\qquad d'(0)+d'(L)=2Bq\cos\tfrac{qL}{2}=-q\cot\tfrac{qL}{2}\,d_-.$$

The boundary conditions say that these same derivative combinations equal $2iOKa-iYd_\pm$. Let $p=e^{iqL}$, so $|p|\le1$. Then $\tan(qL/2)=i(1-p)/(1+p)$ and $-\cot(qL/2)=i(1+p)/(1-p)$. Dividing by $i$ gives

$$d_\pm=2G_\pm OKa,\qquad G_\pm=\left[Y+q\,\frac{1\mp p}{1\pm p}\right]^{-1},$$

where $q$ and $p$ are diagonal matrices. No growing exponential remains. Two kinds of removable singular point need care in code: exactly at a channel threshold $q(1+p)/(1-p)$ is $0/0$ and must be replaced by its limit $2i/L$, and for an open mode with $p=\pm1$ one diagonal entry diverges while $G_\pm$ stays finite.

At the exit, $d(L)=(d_+-d_-)/2=FOKa$ with $F=G_+-G_-$. Flux is proportional to $k_m|c_m|^2$, so a unit-flux input in mode $m'$ has $a_{m'}=k_{m'}^{-1/2}$. Between open lead modes, therefore, $t=\sqrt K\,O^TFO\sqrt K$. Since $O$ is real and closed modes have imaginary $k_m$, the open-mode part of $Y$ is $\Gamma=\mathrm{Re}\,Y$, and

$$T=\mathrm{Tr}\,tt^\dagger=\mathrm{Tr}\left(\Gamma F\Gamma F^\dagger\right).$$

This also limits the plateau height. If tunnelling through closed channel modes is negligible and $N$ channel modes are open, then $F=G_+\left(G_-^{-1}-G_+^{-1}\right)G_-$ has a diagonal middle factor $4qp/(1-p^2)$ that vanishes for the closed modes, so $F$ and hence $t$ have rank at most $N$. Flux conservation keeps the singular values of $t$ at or below 1, so $T\le N$.

### One channel mode at a time

Because the channel is centred, odd and even $n$ do not couple. Below $\varepsilon_3$ each parity has at most one open channel mode. Keep $n=1$ in the odd family and $n=2$ in the even one, whether open or closed, and call the other modes of that family $c$. For these, neglect $p_c=e^{-\kappa_cL}$, where $q_c=i\kappa_c$. This fails close to $\varepsilon_3$, where $\kappa_3\to0$.

Their diagonal terms in $G_\pm^{-1}$ then both become $q_c$. Block inversion gives $G_\pm=u\,g_\pm u^T+C$, with the same $C$ for both signs, and

$$g_\pm=\left[y+q\frac{1\mp p}{1\pm p}\right]^{-1},\qquad y=Y_{nn}-Y_{nc}(Y_{cc}+q_c)^{-1}Y_{cn}.$$

Here $u$ has entry 1 for mode $n$ and entries $-(Y_{cc}+q_c)^{-1}Y_{cn}$ for the others. $C$ cancels in $F=u(g_+-g_-)u^T$, so $T_n=|g_+-g_-|^2(u^\dagger\Gamma u)^2$.

To find the last factor, let $M$ be $Y$ with $q_c$ added to its closed diagonal. By construction $Mu$ has entry $y$ for mode $n$ and zeros elsewhere, so $u^\dagger Mu=y$. $M$ is symmetric and $q_c$ is imaginary, so the real part of this equation is $u^\dagger\Gamma u=\mathrm{Re}\,y\equiv\gamma$.

A wave $e^{iqx'}+re^{-iqx'}$ arriving at the exit $x'=0$ from inside must satisfy $d'=iyd$, or $q(1-r)=y(1+r)$. Thus $r=(q-y)/(q+y)$, and

$$y(1\pm p)+q(1\mp p)=(q+y)(1\mp rp).$$

Consequently

$$g_+-g_-=\frac{(1+p)(1+rp)-(1-p)(1-rp)}{(q+y)(1-r^2p^2)}=\frac{2p(1+r)}{(q+y)(1-r^2p^2)}.$$

Since $1+r=2q/(q+y)$,

$$\boxed{T_n=\frac{16\gamma^2|q|^2|p|^2}{|q+y|^4\,|1-r^2p^2|^2}}$$

on both sides of the threshold $\varepsilon_n$, with $T=T_1+T_2$ in this regime.

### Below and at threshold

Below threshold $q=i\kappa$. For $|r^2p^2|\ll1$,

$$T_n\simeq\frac{16\gamma^2\kappa^2}{|y+i\kappa|^4}\,e^{-2\kappa L}.$$

A clean step therefore needs $\kappa L\gg1$ over most of the interval below threshold.

As $q\to0$, $r^2\simeq1-4q/y$ and $p^2\simeq1+2iqL$, so $1-r^2p^2\simeq(2q/y)(2-iLy)$. The factors of $q$ cancel:

$$T_n(\varepsilon_n)=\frac{4\gamma^2}{|y|^2|2-iLy|^2}.$$

This is finite and falls as $L^{-2}$ for long channels.

### Above threshold

For real $q$, $|p|=1$. With $R=|r|^2$,

$$1-R=\frac{|q+y|^2-|q-y|^2}{|q+y|^2}=\frac{4q\gamma}{|q+y|^2}.$$

Writing $r^2p^2=Re^{2i\theta}$, with $\theta=qL+\arg(-r)$, turns the boxed formula into

$$T_n=\frac{(1-R)^2}{|1-Re^{2i\theta}|^2}=\frac{(1-R)^2}{(1-R)^2+4R\sin^2\theta}.$$

The channel mode transmits fully at $\theta=j\pi$ with $j=1,2,\dots$, however abrupt the ends are. The value $\theta=0$ belongs to the threshold itself, where the limit found above applies. Its lower envelope, at $\sin^2\theta=1$, is $[(1-R)/(1+R)]^2$. Varying $L$ by $\pi/q$ at fixed energy covers one period of $\theta$. The average of $|1-Re^{2i\theta}|^{-2}$ is $\sum_{s\ge0}R^{2s}=1/(1-R^2)$, so

$$\langle T_n\rangle_L=\frac{1-R}{1+R}.$$

Near threshold, $-r=(1-q/y)/(1+q/y)\simeq e^{-2q/y}$. Since $1/y=(\gamma-i\,\mathrm{Im}\,y)/|y|^2$,

$$R\simeq e^{-4q\gamma/|y|^2},\qquad \arg(-r)\simeq2q\ell,\qquad \ell=\frac{\mathrm{Im}\,y}{|y|^2}.$$

The ends reflect strongly as $q\to0$, and to leading order the resonances lie at

$$q_j\simeq\frac{j\pi}{L+2\ell},\qquad E_{n,j}\simeq\varepsilon_n+q_j^2 .$$

The channel acts as if it were longer by $\ell$ at each end. Lengthening it crowds the resonances towards threshold.

Why does the reflection weaken higher up? The diagonal element $Y_{nn}=\sum_mO_{nm}^2k_m$ is an average of lead wave numbers. Its weights sum to 1, and the corresponding average of $(m\pi/W)^2$ is $\int|\phi_n'|^2dy=\varepsilon_n$. At energies far above $\varepsilon_n$, expanding $k_m\simeq\sqrt E-(m\pi/W)^2/2\sqrt E$ gives $Y_{nn}\simeq\sqrt E-\varepsilon_n/2\sqrt E$, which matches $q_n$ to this order. The off-diagonal elements $Y_{nl}$ between fixed low modes vanish to the same order, because $\int\phi_n\phi_l\,dy$ and $\int\phi_n'\phi_l'\,dy$ are both zero for $n\ne l$. This high-energy estimate indicates the trend only; it lies outside the range below $\varepsilon_3$ where the one-mode $y$ applies. How soon this happens on the actual plateaus needs numbers.

### A worked example

Take the round model values $w=100$, $W=1000$ and $L=500$ bohr. Then $\varepsilon_1=9.870\times10^{-4}$ Ry, or 13.43 meV, for the free-electron mass. In a semiconductor with a single isotropic effective mass, the energies scale inversely with that mass, while $T$ at a given $E/\varepsilon_1$ is unchanged. This holds only while the band is parabolic. With the GaAs mass $0.067$ and $w=100$ bohr, $\varepsilon_1$ is already about 0.2 eV and the higher plateaus lie far outside that range. A semiconductor version therefore needs $w$, $W$ and $L$ scaled up together, which also leaves $T$ at a given $E/\varepsilon_1$ unchanged.

At the first threshold $y=(0.5898+0.3103i)\,\pi/w$, so

$$\ell=\frac{100}{\pi}\,\frac{0.3103}{0.5898^2+0.3103^2}\approx22.2\ \text{bohr}.$$

The first resonance is predicted at $q_1w/\pi=100/(500+44.5)=0.1837$, giving $E/\varepsilon_1=1+0.1837^2=1.034$. The solved resonance condition also gives 1.034. Leaving out $\ell$ would put $q_1$ wrong by 9% of its solved value.

For the first channel mode, the end reflection falls quickly:

| $E/\varepsilon_1$ | $R$ |
|---|---|
| 1.01 | 0.588 |
| 1.08 | 0.224 |
| 1.5 | 0.026 |
| 2.5 | 0.002 |

At $E/\varepsilon_1=1.08$ the average over length is $(1-0.224)/(1+0.224)=0.634$, as found from the full matrix.

The first minimum after each threshold is pronounced:

| Threshold | $E/\varepsilon_1$ at minimum | $T$ |
|---|---|---|
| 1 | 1.068 | 0.37 |
| 2 | 4.072 | 1.18 |
| 3 | 9.074 | 2.11 |

The first corresponds to $0.372\times77.48\approx28.8\ \mu\mathrm S$. At the second-mode resonances the total is about 1.999 rather than 2: mode 2 transmits fully, while mode 1 still reflects slightly. Above $\varepsilon_3$, modes 1 and 3 mix, so the third row comes from the full matrix. The peaks on either side of that minimum reach 2.995 and 2.994. All of this is for zero temperature. The first two resonances are about $0.1\,\varepsilon_1\approx1.4$ meV apart for the free-electron mass, comparable to the thermal width $3.5k_BT\approx1.3$ meV at 4.2 K, so at that temperature the first oscillations are washed out.

Higher on the plateaus the oscillations are small:

| Open modes | $E/\varepsilon_1$ | Range of $T$ |
|---|---|---|
| 1 | 2.5–3.7 | 0.991–1.000 |
| 2 | 6.5–8.7 | 1.977–2.000 |
| 3 | 12.5–15.7 | 2.973–3.000 |

These are steps without adiabaticity, though their onsets are strongly modulated.

Length controls how sharp the onset is. At $E/\varepsilon_1=0.8$, below the first threshold, the 500-bohr channel has $T=7.5\times10^{-7}$. A 10-bohr channel has $T=0.55$ at the same energy: tunnelling carries much of the rise below the threshold, so the onset is no longer sharp.

As a numerical check, a finite-difference solution of the whole geometry, which uses no channel modes, agrees with the matching result to about 0.002 in $T$ at four energies on its finer grid.

## Table of computed values

```
channel width w = 100 bohr, lead width W = 1000 bohr
channel length L = 500 bohr
first threshold eps1 = 9.869604e-04 Ry = 13.428 meV
conductance quantum 2e^2/h = 77.481 microsiemens
y at first threshold = 0.5898 + 0.3103 i (units pi/w)
end correction per end = 22.24 bohr
T at E/eps1 = 0.8: 7.520e-07, tunnelling law 7.520e-07
T at first threshold: 0.02354, limit formula 0.02354
end reflection probability, mode 1, E/eps1 = 1.01: 0.58820
end reflection probability, mode 1, E/eps1 = 1.08: 0.22422
end reflection probability, mode 1, E/eps1 = 1.5: 0.02646
end reflection probability, mode 1, E/eps1 = 2.5: 0.00232
mode 1 resonance 1: E/eps1 = 1.03372, total T = 1.00000
mode 1 resonance 2: E/eps1 = 1.13478, total T = 1.00000
mode 1 resonance 3: E/eps1 = 1.30673, total T = 1.00000
mode 1 minimum 1: E/eps1 = 1.06796, total T = 0.37184
mode 1 minimum 2: E/eps1 = 1.19867, total T = 0.70411
mode 2 resonance 1: E/eps1 = 4.03533, total T = 1.99946
mode 2 resonance 2: E/eps1 = 4.14158, total T = 1.99913
mode 2 resonance 3: E/eps1 = 4.31877, total T = 1.99945
mode 2 minimum 1: E/eps1 = 4.07202, total T = 1.18018
mode 2 minimum 2: E/eps1 = 4.21305, total T = 1.40958
conductance at first mode-1 minimum = 28.81 microsiemens
above third threshold, peak 1: E/eps1 = 9.036, T = 2.9950
above third threshold, minimum: E/eps1 = 9.074, T = 2.1071
above third threshold, peak 2: E/eps1 = 9.144, T = 2.9942
plateau 1, E/eps1 2.5 to 3.7: T from 0.9912 to 1.0000
plateau 2, E/eps1 6.5 to 8.7: T from 1.9768 to 2.0000
plateau 3, E/eps1 12.5 to 15.7: T from 2.9736 to 2.9997
average of T over one period in L, E/eps1 = 1.08: 0.63370
period in L at that energy = 353.55 bohr
L = 500 bohr, first resonance q = 0.18364, law 0.18366 (units pi/w)
  relative error of law 1.22e-04, without end correction 8.91e-02
L = 2000 bohr, first resonance q = 0.04891, law 0.04891 (units pi/w)
  relative error of law 1.97e-06, without end correction 2.22e-02
short channel L = 10 bohr: T at E/eps1 = 0.8 is 0.5467
E/eps1 = 1.08: T matched 0.4056, lattice 10 bohr 0.4615, 2.5 bohr 0.4068
E/eps1 = 1.5: T matched 0.9716, lattice 10 bohr 0.9902, 2.5 bohr 0.9735
E/eps1 = 2.4: T matched 0.9916, lattice 10 bohr 0.9871, 2.5 bohr 0.9910
E/eps1 = 5.5: T matched 1.9248, lattice 10 bohr 1.9934, 2.5 bohr 1.9235
largest change of T on doubling the mode basis = 2.02e-04
```
